\section*{Constrained RPA is not the exact downfolded interaction}

\section{What symmetry allows}

Take three sites in an open chain, with hopping amplitude $\tau>0$ between neighbours and a repulsion $U$ on every site. Of the three molecular orbitals, keep the middle one as the target of a low-energy model and eliminate the other two. The effective repulsion $U_{\rm eff}$ of two electrons in the target orbital is an energy built from two energies, so
\begin{equation}
U_{\rm eff}=\tau f(U/\tau).
\end{equation}
A particle-hole transformation of one spin species fixes the parity of $f$. To use it, write the Hamiltonian as
\begin{equation}
H=-\tau\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+{\rm h.c.}\right)
+U\sum_i \delta n_{i\uparrow}\,\delta n_{i\downarrow},\qquad
\delta n_{i\sigma}=n_{i\sigma}-\tfrac12 .
\label{eq:H}
\end{equation}
This differs from the usual $U\sum_i n_{i\uparrow}n_{i\downarrow}$ by a constant and a term proportional to the total electron number. Neither affects the second energy difference used below.

Let $E(a,b)$ be the lowest energy with $1+a$ spin-up and $1+b$ spin-down electrons, where $a,b\in\{0,1\}$. At $U=0$ one electron of each spin fills the lowest orbital, and $a,b$ are the occupations of the target. The low-energy space has four states, each with its own pair of spin-resolved electron numbers, so number conservation makes the downfolded Hamiltonian diagonal. Since $E(1,0)=E(0,1)$, it must be $E_0+\varepsilon(n_\uparrow+n_\downarrow)+U_{\rm eff}n_\uparrow n_\downarrow$, with
\begin{equation}
U_{\rm eff}=E(1,1)+E(0,0)-E(1,0)-E(0,1).
\label{eq:def}
\end{equation}

Now replace $c_{i\downarrow}$ by $\eta_i c^\dagger_{i\downarrow}$, with $\eta_i=+1$ on the end sites and $-1$ on the middle site. For neighbours $\eta_i\eta_j=-1$, and
\begin{equation}
-\tau c^\dagger_{i\downarrow}c_{j\downarrow}\;\to\;
+\tau c_{i\downarrow}c^\dagger_{j\downarrow}=-\tau c^\dagger_{j\downarrow}c_{i\downarrow},
\end{equation}
so the hopping term is unchanged. But $\delta n_{i\downarrow}\to-\delta n_{i\downarrow}$, which reverses the sign of $U$, and $1+b$ electrons become $3-(1+b)=1+(1-b)$. Hence $E(a,b;U)=E(a,1-b;-U)$. Inserting this in (\ref{eq:def}) exchanges the positive and negative terms:
\begin{equation}
U_{\rm eff}(-U)=-U_{\rm eff}(U).
\label{eq:odd}
\end{equation}
At $U=0$ the lowest state in each sector is separated by a gap, so the energies have power series in $U$. By (\ref{eq:odd}) the series of $U_{\rm eff}$ contains odd powers only. There is no second-order screening.

\section{The belief and its appeal}

The belief is this: the constrained random phase approximation (cRPA) leaves out the polarization within the target space and keeps all other polarization, so its interaction is the exact interaction of the downfolded model, apart perhaps from its frequency dependence.

An exact piece of algebra stands behind it. Split the polarization into a target part and a rest, $P=P_t+P_r$, and let $v$ be the bare interaction. Then
\begin{equation}
W^{-1}=v^{-1}-P_r-P_t=W_r^{-1}-P_t,\qquad W_r^{-1}=v^{-1}-P_r .
\end{equation}
Screening $W_r$ by the target electrons gives the full $W$, with nothing counted twice. This is a statement about composing screened interactions. It does not show that a Hamiltonian with $W_r$ as its interaction has the right energies. Those also depend on processes that are not chains of bubbles, and such processes already occur at second order.

\section{What cRPA gives}

The orbitals, listed by their amplitudes on the three sites, are
\begin{equation}
\phi_o=\left(\tfrac12,\tfrac1{\sqrt2},\tfrac12\right),\quad
\phi_t=\tfrac1{\sqrt2}(1,0,-1),\quad
\phi_e=\left(\tfrac12,-\tfrac1{\sqrt2},\tfrac12\right),
\end{equation}
with energies $-\sqrt2\,\tau$, $0$ and $\sqrt2\,\tau$. Orbital $o$ is filled, $e$ is empty, and the gap between them is $\Delta=2\sqrt2\,\tau$. Define $(ab|cd)=U\sum_i\phi_a\phi_b\phi_c\phi_d$, all orbitals being taken at site $i$. With $d=\phi_t^2=(\frac12,0,\frac12)$ and $g=\phi_o\phi_e=(\frac14,-\frac12,\frac14)$,
\begin{equation}
(tt|tt)=\frac U2,\qquad (tt|oe)=\frac U4,\qquad (oe|oe)=\frac{3U}{8}.
\end{equation}

In its usual form, which is the one meant by cRPA below unless stated otherwise, the RPA treats the interaction as acting between total charges, so that $U$ also acts between equal spins. A static potential $u_i$ mixes $o$ and $e$ and changes the density of one spin by $-(2/\Delta)g_i\sum_jg_ju_j$. Two spins give $P_{ij}=-(4/\Delta)g_ig_j$. The transitions $o\to t$ and $t\to e$ have densities odd under reflection of the chain, so they do not couple to the even density $d$. The filling assigned to $t$ is therefore immaterial here.

The potential $w=Wd$ of a target charge obeys $w=Ud-(4U/\Delta)\,g\,(g\cdot w)$. Taking the product with $g$, and using $g\cdot d=\frac14$ and $g\cdot g=\frac38$,
\begin{equation}
g\cdot w=\frac{U/4}{1+3U/(2\Delta)} .
\end{equation}
The product with $d$ then gives
\begin{equation}
W_{tt}=\frac U2-\frac{4}{\Delta}\,\frac{(U/4)^2}{1+3U/(2\Delta)}
=\frac U2-\frac{\sqrt2}{16}\,\frac{U^2/\tau}{1+3\sqrt2\,U/(8\tau)} .
\label{eq:crpa}
\end{equation}
The second-order term is $-0.088\,U^2/\tau$. Equation (\ref{eq:odd}) forbids it.

\section{Where the ring goes}

Second-order perturbation theory shows what cancels it. Let $n_\sigma$ be the target occupation of spin $\sigma$ in the reference state. Since $\phi_o^2+\phi_t^2+\phi_e^2=1$ on each site and $\phi_o^2=\phi_e^2$,
\begin{equation}
\langle\delta n_{i\sigma}\rangle=\phi_o^2(i)+n_\sigma\phi_t^2(i)-\tfrac12
=(n_\sigma-\tfrac12)\,\phi_t^2(i).
\end{equation}
The first-order energy is $(U/2)(n_\uparrow-\frac12)(n_\downarrow-\frac12)$. The second difference (\ref{eq:def}) of the product of brackets is $4\times\frac14=1$, so the bare interaction is $U/2$.

Consider next the excitation of one spin-up electron while the spin-down electrons stay put. Reflection symmetry allows $o\to e$ only, with amplitude $(n_\downarrow-\frac12)(tt|oe)$. This changes the energy by
\begin{equation}
-\frac{(n_\downarrow-\frac12)^2(tt|oe)^2}{\Delta}=-\frac{(tt|oe)^2}{4\Delta},
\end{equation}
the same for $n_\downarrow=0$ and $1$. The polarization is real, but a spin-up bubble mediates a force between spin-down electrons, and a single orbital holds at most one of these. The force is a self-interaction and drops out of $U_{\rm eff}$.

The same fact can be read in diagrams. Add to (\ref{eq:H}) a same-spin term $\frac12\lambda U\sum_{i\sigma}\delta n_{i\sigma}^2$. It is a constant, because $\delta n_{i\sigma}^2=\frac14$. The value $\lambda=1$ gives the charge form $\frac12U\sum_i(\delta n_{i\uparrow}+\delta n_{i\downarrow})^2$ used by the RPA. In the second-order ring between a spin-up and a spin-down target electron, the bubble has one spin or the other. Either way one interaction line joins opposite spins and the other joins equal spins. The ring is thus
\begin{equation}
-2\lambda B,\qquad B=\frac{2(tt|oe)^2}{\Delta}.
\end{equation}
Each equal-spin line has an exchange partner, in which the two outgoing electrons are interchanged. For a contact interaction the matrix elements are the same and the sign is opposite. The exchange partner of a ring has no closed loop; it is a vertex correction. The two vertex corrections sum to $+2\lambda B$. How much is called ring depends on how $H$ is written, while the sum does not.

The cRPA result itself therefore depends on $\lambda$, although the exact energies do not. For $\lambda=0$ every line joins opposite spins, so a chain between a spin-up and a spin-down target electron holds an even number of bubbles, each with $P_{ij}=-(2/\Delta)g_ig_j$. The chain with $2k$ bubbles gives $U^{2k+1}(2/\Delta)^{2k}(g\cdot d)^2(g\cdot g)^{2k-1}$, and the sum over $k\ge1$ is
\begin{equation}
W^{\lambda=0}_{tt}=\frac U2+\frac{3}{256}\,\frac{U^3/\tau^2}{1-9U^2/(128\tau^2)} .
\label{eq:spinres}
\end{equation}
This spin-resolved form is odd in $U$, as (\ref{eq:odd}) requires.

\section{Counting flavours}

Replacing two spins by $N$ flavours separates the two contributions. With the interaction $U\sum_i\sum_{\sigma<\sigma'}\delta n_{i\sigma}\delta n_{i\sigma'}$, exciting flavour $\sigma$ lowers the energy by
\begin{equation}
\frac{(tt|oe)^2}{\Delta}\Bigl[\sum_{\sigma'\neq\sigma}(n_{\sigma'}-\tfrac12)\Bigr]^2 .
\end{equation}
The product $(n_1-\frac12)(n_2-\frac12)$ appears, with a factor 2 from the square, only when $\sigma$ is neither 1 nor 2. There are $N-2$ such flavours, so these excitations contribute $-(N-2)B$ to the interaction of flavours 1 and 2. In cRPA all $N$ flavours polarize, which gives $-NB$. The missing $+2B$ is the vertex correction.

The energies from diagonalization, which include the double excitations treated next, follow $-(N-2)B$. For $\tau=1$~eV the coefficient of $U^2$ at $N=3$ is $-0.044$~eV$^{-1}$, against $-0.133$~eV$^{-1}$ for the ring. At $N=5$ the values are $-0.133$ and $-0.221$~eV$^{-1}$. In this model the ratio of ring to exact second-order term is $N/(N-2)$, which tends to one for many flavours. Two spins are the worst case, since the exact term is then zero.

\section{The ladders}

It remains to excite one electron of each spin. If spin up goes $a\to b$ and spin down goes $c\to d$, the energy changes by $-(ab|cd)^2/(\varepsilon_b+\varepsilon_d-\varepsilon_a-\varepsilon_c)$. Processes in which at most one spin uses the orbital $t$ depend on at most one of $n_\uparrow,n_\downarrow$, and cancel in (\ref{eq:def}). Three kinds are left:
\begin{align}
(1,1):&\quad t\to e,\ t\to e, & L_{pp}&=\frac{(te|te)^2}{2\varepsilon_e},\nonumber\\
(0,0):&\quad o\to t,\ o\to t, & L_{hh}&=\frac{(to|to)^2}{-2\varepsilon_o},\\
(1,0),(0,1):&\quad t\to e,\ o\to t, & L_{ph}&=\frac{(te|to)^2}{\varepsilon_e-\varepsilon_o}.\nonumber
\end{align}
Each lowers the energy of its own configuration. With the signs of (\ref{eq:def}),
\begin{equation}
U^{(2)}_{\rm eff}=-L_{pp}-L_{hh}+2L_{ph}.
\label{eq:ladder}
\end{equation}
The pair ladders screen. The crossed particle-hole ladder lowers the singly occupied states and so raises the repulsion. In the trimer all three matrix elements have size $U/4$ and all three denominators equal $\Delta$. Each $L$ is $0.022\,U^2/\tau$, and (\ref{eq:ladder}) vanishes, as symmetry requires.

\section{The numbers}

Take the round values $\tau=1$~eV and $U=2$~eV. The bare target interaction is $U/2=1$~eV. Equation (\ref{eq:crpa}) gives
\begin{equation}
W_{tt}=1-\frac{0.0884\times 4}{1+1.061}=1-0.172=0.828\ {\rm eV}.
\end{equation}
Diagonalization in the full space of the model gives $U_{\rm eff}=1.081$~eV. The cRPA value is 23\% below the exact one; the bare value is 8\% below it. The cRPA correction even has the wrong sign: eliminating $o$ and $e$ raises the repulsion by 0.081~eV, where cRPA lowers it by 0.172~eV. These statements concern the charge form $\lambda=1$. The spin-resolved form (\ref{eq:spinres}) gives $1+0.0938/0.719=1.130$~eV, with the right sign and about 5\% above the exact value; its third-order coefficient $3/256=0.0117$ agrees with the exact one given next.

The rise starts at third order, with a computed coefficient of $0.0117$~eV$^{-2}$. At $U=2$~eV this term alone would give $0.0117\times8=0.094$~eV, so higher odd orders reduce it somewhat. At $U=0.5$~eV the exact, bare and cRPA values are 0.2515, 0.2500 and 0.2325~eV. The disagreement is thus not a strong-coupling effect. Nor has the target lost its identity at $U=2$~eV: the reference determinant keeps at least 93\% of the weight in each of the four states.

\section{Frequency dependence is not the cure}

One may object that a static interaction was used. At frequency $\omega$ the factor $1/\Delta$ in $P$ becomes $\Delta/(\Delta^2-\omega^2)$, and the steps that led to (\ref{eq:crpa}) give
\begin{equation}
W_{tt}(\omega)=\frac U2-\frac{U^2\Delta/4}{\Omega^2-\omega^2}
=\frac U2-\frac{2g_b^2\Omega}{\Omega^2-\omega^2},
\end{equation}
where $\Omega^2=\Delta^2+\frac32U\Delta$ and $g_b^2=U^2\Delta/(8\Omega)$. This is the interaction produced by an oscillator coupled to the target charge $n=n_\uparrow+n_\downarrow$:
\begin{equation}
H_b=\frac U2n_\uparrow n_\downarrow+\Omega b^\dagger b+g_b\,n\,(b+b^\dagger).
\end{equation}
The target orbital has nowhere to hop within the low-energy model, so $n$ is conserved. Completing the square,
\begin{equation}
\Omega b^\dagger b+g_bn(b+b^\dagger)=\Omega\Bigl(b^\dagger+\frac{g_bn}{\Omega}\Bigr)\Bigl(b+\frac{g_bn}{\Omega}\Bigr)-\frac{g_b^2n^2}{\Omega}.
\end{equation}
The second difference of $n^2$ is $4+0-1-1=2$, so the effective repulsion is $U/2-2g_b^2/\Omega=W_{tt}(0)$. For the numerical case $\Omega=4.06$~eV and $g_b=0.59$~eV, and diagonalizing the oscillator problem returns 0.828~eV. Keeping the full frequency dependence of this interaction changes nothing here. At second order, what is missing is the vertex corrections that cancel the ring; the ladders add up to zero in this trimer.

\section{How far the cancellation goes}

The symmetry argument holds for any cluster with real hopping amplitudes between two sublattices only (a magnetic flux through a loop spoils it, because the transformation conjugates the hopping of one spin), on-site repulsions $U_i$ in the form $U_i\delta n_{i\uparrow}\delta n_{i\downarrow}$, and one zero-energy orbital as target. For a five-site chain with irregular hoppings and repulsions, reversing all $U_i$ changes $U_{\rm eff}$ from $1.4143$ to $-1.4143$~eV.

Without particle-hole symmetry the cancellation need not be complete. Put an energy $m$ on the middle site of the trimer. Reflection symmetry survives and $t$ stays at zero energy. The mean density now has an extra part that does not depend on $n_\sigma$, so the amplitude for $o\to e$ in one spin still depends only on the target occupation of the other. The ring is still cancelled by vertex corrections, and (\ref{eq:ladder}) is the whole second-order result, but the three ladders now differ.

The other orbital energies solve $\varepsilon^2-m\varepsilon-2\tau^2=0$, and the weight of each orbital on an end site is $x=\tau^2/(2\tau^2+\varepsilon^2)$. For $m=\tau$ this gives $\varepsilon_e=2\tau$, $\varepsilon_o=-\tau$, $x_e=\frac16$ and $x_o=\frac13$. The squared matrix elements are $U^2x_e^2$, $U^2x_o^2$ and $U^2x_ex_o$, so
\begin{equation}
U^{(2)}_{\rm eff}=\frac{U^2}{\tau}\left(-\frac1{144}-\frac1{18}+\frac2{54}\right)=-0.025\,\frac{U^2}{\tau}.
\end{equation}
Since $(tt|oe)^2$ also equals $U^2x_ex_o$, the ring is $-4L_{ph}=-0.074\,U^2/\tau$, about three times too large. At $m=2\tau$ the order is reversed: the exact coefficient is $-0.084$ and the ring gives $-0.048$. The filled orbital has moved towards the target, which reduces the denominator of $L_{hh}$ and raises $x_o$, and the hole-pair ladder now screens strongly. Hence cRPA is not a bound on the exact interaction from either side. The spin-resolved form $\lambda=0$ is not exact here either: it has no second-order term for any $m$, and so misses the ladders.

In another cluster of the same size the ring survives whole. Let the target be a separate site with repulsion $U_d$, coupled by $V\,\delta N_d\,\delta N_a$ to one site $a$ of a dimer that holds two electrons. Here $\delta N$ is the charge measured from one electron, and the dimer has hopping $\tau$ and no internal repulsion. No electron passes between target and dimer, and their orbitals do not overlap on any site, so there are no exchange partners and no ladders. For target charge $\delta N_d$ each dimer electron has energy $-\sqrt{\tau^2+V^2\delta N_d^2/4}$. The empty and doubly occupied target have $\delta N_d=\mp1$, the singly occupied one has $0$, and therefore
\begin{equation}
U_{\rm eff}=U_d+4\left(\tau-\sqrt{\tau^2+V^2/4}\right)=U_d-\frac{V^2}{2\tau}+O(V^4).
\end{equation}
The dimer orbitals have amplitudes $\pm1/\sqrt2$ on site $a$ and a gap $2\tau$, so the ring is $-4(V/2)^2/(2\tau)=-V^2/(2\tau)$, the exact second-order term. For $U_d=V=\tau=1$~eV the exact repulsion is 0.528~eV and cRPA gives 0.500~eV. The difference comes from the nonlinear response of the dimer.

The two clusters show what to ask of a material. At second order the rings are the whole screening when the screening charge is distinct from the target electrons, and they dominate when many flavours respond. When the screening orbitals live on the same sites as the target and interact with it through the same on-site repulsion, exchange terms cancel the second-order rings for two spins, and the ladders can be comparable with the rings. Without the reflection symmetry used here, single excitations into and out of the target orbital can add further second-order terms. These clusters do not say how large the error is in a given solid, where long-range interactions and several target orbitals enter. They do show that removing target polarization from the RPA does not by itself yield the exact downfolded interaction. The computed values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hopping 1.0 eV, site repulsion U 2.0 eV
orbital energies o, t, e (eV): -1.4142 -0.0000 1.4142
size of coupling (tt|oe): 0.5000 eV
U, bare, exact, cRPA target interaction (eV):
  0.5  0.2500  0.2515  0.2325
  1.0  0.5000  0.5113  0.4422
  2.0  1.0000  1.0813  0.8284
  4.0  2.0000  2.4721  1.5469
at U = 2.0 eV: exact minus bare +0.0813 eV
at U = 2.0 eV: cRPA minus bare -0.1716 eV
smallest weight of reference determinant at U = 2.0 eV: 0.9371
second-order coefficients of U^2 (1/eV):
  L_pp 0.02210, L_hh 0.02210, L_ph 0.02210
  ring -0.08839, exact total 0.00000
exact third-order coefficient of U^3: 0.0117 1/eV^2
bubble per flavour B/U^2: 0.04419 1/eV
flavours N, exact second order, ring (1/eV):
  2  0.00000  -0.08839
  3  -0.04419  -0.13258
  4  -0.08839  -0.17678
  5  -0.13258  -0.22097
middle-site energy (eV), exact second order, ladder sum, ring (1/eV):
  0.5  -0.0068  -0.0068  -0.0844
  1.0  -0.0255  -0.0255  -0.0741
  2.0  -0.0842  -0.0842  -0.0481
irregular five-site chain, U_eff at +V and -V: 1.4143, -1.4143 eV
cRPA pole 4.0602 eV, oscillator coupling 0.5902 eV
U_eff with frequency-dependent cRPA interaction: 0.8284 eV
separate dimer: target repulsion 1.0 eV, coupling V 1.0 eV
  exact 0.5279 eV, cRPA 0.5000 eV
  coefficient of V^2: exact -0.5000, cRPA -0.5000 1/eV
\end{verbatim}
